# Why semilocal exchange mimics left-right correlation in stretched H2

**Why can a semilocal functional for exchange alone supply part of the left-right correlation energy of stretched H$_2$, when exact exchange supplies none of it?**

The mechanism lies in where each description places the hole around an electron. Consider two well-separated hydrogen atoms, A and B, in the singlet ground state. If one electron is found on A, the other is on B. The density that the first electron sees is therefore depleted on A by one whole electron, and not depleted on B.

Exact exchange does not know this. It belongs to a determinant in which both electrons occupy one orbital spread over both atoms, and each electron chooses its atom independently of the other. Its hole has half its charge on each atom. Correlation must move the remote half to the reference electron's atom.

A semilocal functional uses the density and its gradient at the reference point. Its underlying hole is built around that point. When the electron is close to one of two distant atoms, most of this hole lies on that atom's side. It thus has, for the wrong reason, a feature of the exchange and correlation holes combined. The resemblance is partial and develops as the bond is stretched.

### The holes of a two-electron singlet

Atomic units are used, with fixed nuclei a distance $R$ apart. Let $\Psi(\mathbf r,\mathbf r')$ be the real, symmetric, normalized spatial wavefunction. The density and the pair density, summed over spin, are

$$n(\mathbf r)=2\int\Psi^2\,d\mathbf r',\qquad P_2(\mathbf r,\mathbf r')=2\Psi^2(\mathbf r,\mathbf r').$$

The exchange-correlation hole $n_{xc}$ is the change in density at $\mathbf r'$ caused by finding an electron at $\mathbf r$:

$$P_2(\mathbf r,\mathbf r')=n(\mathbf r)\,[\,n(\mathbf r')+n_{xc}(\mathbf r,\mathbf r')\,].$$

Integrate over $\mathbf r'$. The left side gives $n(\mathbf r)$ and the density on the right gives 2, so $1=2+\int n_{xc}\,d\mathbf r'$. The hole has charge $-1$, counted in electrons.

Exchange is defined by the Kohn-Sham determinant with the same density. It has one doubly occupied orbital $\varphi$, with $n=2\varphi^2$. Its pair density is $2\varphi^2(\mathbf r)\varphi^2(\mathbf r')=n(\mathbf r)n(\mathbf r')/2$, and the definition of the hole gives

$$n_x(\mathbf r,\mathbf r')=-\tfrac12 n(\mathbf r').$$

This does not depend on $\mathbf r$. It removes the reference electron's own density $\varphi^2$, and $\varphi^2$ covers both atoms. The correlation hole is $n_c=n_{xc}-n_x$. Both holes on the right have charge $-1$, so $n_c$ has charge zero: it can only rearrange.

### How much charge is moved

Let side A be the half-space containing nucleus A, bounded by the midplane, and let $N_A$ be the number of electrons found there. Integrating $P_2$ twice over A counts ordered pairs of electrons in A, so

$$\int_A\!\int_A P_2=\langle N_A(N_A-1)\rangle .$$

Insert the definition of the hole and subtract $\int_A\int_A n\,n=\langle N_A\rangle^2$:

$$\int_A\!\int_A n\,n_{xc}=\langle N_A^2\rangle-\langle N_A\rangle-\langle N_A\rangle^2=V-\langle N_A\rangle,$$

where $V$ is the variance of $N_A$. By symmetry $\langle N_A\rangle=1$. Dividing by this number averages over reference electrons on A:

$$q_{\rm near}=-(1-V),\qquad q_{\rm far}=-V.$$

The second result follows from the total charge $-1$. No approximation has been made, and the relation holds at every $R$. Since the mean is 1, $V$ is the probability that both electrons are on the same side, whichever side that is.

In the determinant each electron is on A with probability $\tfrac12$, independently. The variance is then $2\times\tfrac12\times\tfrac12=\tfrac12$, and the hole is shared equally. Correlation moves an amount $\tfrac12-V$ from the far side to the near side. In the stretched limit $V\to0$, and half an electron's worth of hole is moved.

### The shape of the hole in the stretched limit

Let $a$ and $b$ be the $1s$ orbitals on A and B. At large $R$ the ground state approaches the Heitler-London form

$$\Psi=\frac{a(\mathbf r)b(\mathbf r')+b(\mathbf r)a(\mathbf r')}{\sqrt2}.$$

Squaring gives a cross term containing $a(\mathbf r')b(\mathbf r')$, which is small everywhere when the overlap is small. Dropping it leaves $n=a^2+b^2$ and, with a prime marking the argument $\mathbf r'$, $P_2=a^2b'^2+b^2a'^2$. Then

$$P_2-n\,n'=a^2b'^2+b^2a'^2-(a^2+b^2)(a'^2+b'^2)=-a^2a'^2-b^2b'^2,$$

and division by $n(\mathbf r)$ gives

$$n_{xc}=-\frac{a^2a'^2+b^2b'^2}{a^2+b^2}.$$

For a reference point near A, $a^2\gg b^2$, and the three holes are

$$n_x=-\tfrac12(a'^2+b'^2),\qquad n_c=\tfrac12(b'^2-a'^2),\qquad n_{xc}=-a'^2.$$

The correlation hole deepens the hole on A and cancels it on B. Each of the first two holes extends over both atoms; their sum does not.

This localization fails for a reference point at the midplane, where $a^2=b^2$ and the total hole is shared equally. On the axis between the nuclei, with $z$ measured from the midplane and A at negative $z$, $b^2/a^2=e^{4z}$. The share on A is thus $1/(1+e^{4z})$, already 0.982 at $z=-1$ bohr. The region of failure is narrow and, at large $R$, contains very little density.

### From holes to energies

A hole $h$ has the interaction energy $\tfrac12\iint n(\mathbf r)h(\mathbf r,\mathbf r')/|\mathbf r-\mathbf r'|$. One integral is needed, the repulsion of a $1s$ density with itself. The density $a^2=e^{-2r}/\pi$ produces the potential

$$v(r)=\frac1r-e^{-2r}\Bigl(1+\frac1r\Bigr).$$

Indeed $(rv)''=-4re^{-2r}=-4\pi r a^2$, as Poisson's equation requires, with $rv=0$ at the origin and $rv\to1$ far away. Hence

$$\int a^2v\,d\mathbf r=4\int_0^\infty\!\bigl[re^{-2r}-(r^2+r)e^{-4r}\bigr]dr=4\Bigl[\frac14-\frac1{32}-\frac1{16}\Bigr]=\frac58 .$$

Two distant atomic densities repel each other by $1/R$, up to exponentially small terms. The Hartree energy is therefore

$$J=\tfrac12\Bigl(\frac58+\frac58+\frac2R\Bigr)=\frac58+\frac1R .$$

Since $n_x=-n/2$, the exchange energy is $-J/2$. The total hole involves each atomic density with itself. Thus

$$E_x=-\frac5{16}-\frac1{2R},\qquad W_{xc}=-\frac58,\qquad W_c=W_{xc}-E_x=-\frac5{16}+\frac1{2R}.$$

As a check, $J+W_{xc}=1/R$, the repulsion of one electron on each atom. The two parts of $W_c$ have separate meanings: $-5/16$ is gained by deepening the hole near the electron, and $+1/(2R)$ is the loss of the attraction to the remote half-hole.

The correlation energy also has a kinetic part. With $T$ the true kinetic energy and $T_s$ that of the determinant,

$$E_c=W_c+T_c,\qquad T_c=T-T_s,\qquad T_s=\int\frac{|\nabla n|^2}{8n}\,d\mathbf r .$$

The last formula follows from $\varphi=\sqrt{n/2}$: two electrons contribute $2\times\tfrac12\int|\nabla\varphi|^2$, and $|\nabla\varphi|^2=|\nabla n|^2/(8n)$. Near a distant atom $n=a^2$ and the integrand becomes $\tfrac12|\nabla a|^2$, the kinetic energy density of a hydrogen atom. So $T_s$ and $T$ both approach 1 hartree, and $T_c\to0$. In this limit the full-interaction hole gives the whole correlation energy. At shorter distances $T_c$ must be included.

### What the semilocal hole does

The local density approximation (LDA) takes its exchange hole from a uniform gas with density $n(\mathbf r)$. With $k_F^3=3\pi^2n$, and both spins filled up to $k_F$, the one-particle density matrix at separation $u$ is

$$\gamma(u)=2\int_{k<k_F}\frac{d\mathbf k}{(2\pi)^3}e^{i\mathbf k\cdot\mathbf u}=3n\,\frac{j_1(k_Fu)}{k_Fu},\qquad j_1(x)=\frac{\sin x-x\cos x}{x^2}.$$

Exchange acts between equal spins. Each spin has density matrix $\gamma/2$, so the pair density is lowered by $2(\gamma/2)^2=\gamma^2/2$. Division by $n$ gives

$$h(u)=-\frac{\gamma^2}{2n}=-\frac{9n}{2}\left[\frac{j_1(k_Fu)}{k_Fu}\right]^2 .$$

Its charge follows from Parseval's theorem. The Fourier transform of $\gamma$ is 2 inside the Fermi sphere, so $\int\gamma^2d\mathbf u=4\int_{k<k_F}d\mathbf k/(2\pi)^3=2n$, and $\int h\,d\mathbf u=-1$. At $u=0$, $j_1(x)/x=\tfrac13$ and $h=-n/2$.

This hole is centred on the reference electron and has the full unit charge. To find its share beyond the midplane, let the electron be a distance $D$ from that plane. Of a sphere of radius $u>D$ around it, a fraction $\tfrac12(1-D/u)$ lies beyond. Integrating over spheres, with $x=k_Fu$ and $y=k_FD$,

$$F(y)=\frac3\pi\int_y^\infty j_1^2(x)\Bigl(1-\frac yx\Bigr)dx .$$

For large $x$ the average of $j_1^2$ over an oscillation is $1/(2x^2)$, which gives $F\simeq3/(4\pi y)$. The share on the other side vanishes with distance, but slowly, because the uniform-gas hole has a long tail. The exact exchange share remains $\tfrac12$.

The same locality can be stated for energies, without choosing a hole for each functional. A semilocal energy is an integral over a function of $n$ and $|\nabla n|$. For two distant atoms it is additive:

$$E_x^{\rm sl}\to2E_x^{\rm sl}[a^2].$$

There is no term of order $1/R$, just as there is none in $W_{xc}$.

### Why the recovery is incomplete

The singlet determinant has equal spin densities everywhere. The functional therefore treats each atom as unpolarized, with half an electron of each spin. The LDA hole then has on-top value $-n/2$, while the true stretched hole has $-n$ when the reference electron is near either atom. The LDA hole of a fully polarized atom also has on-top value $-n$; with the same shape, the same charge and half the depth, the unpolarized hole is wider than that one. Against the true hole $-a'^2$, which is centred on the nucleus and has a different shape, the comparison holds on average rather than point by point. The mean of $1/u$ over the LDA hole is $3k_F/(2\pi)$, and over the true hole it is $v(r)$. At the nucleus these are 1.01 and 1.00 bohr$^{-1}$, but averaged over the atom's density they are 0.425 and $5/8$ bohr$^{-1}$.

The energy cost follows from spin scaling. Exchange is a sum over spins, $e[n_\uparrow]+e[n_\downarrow]$. The unpolarized case gives $E_x[n]=2e[n/2]$, hence $e[m]=\tfrac12E_x[2m]$. A fully polarized atom has energy $e[n]=\tfrac12E_x[2n]$. Since LDA exchange is proportional to $\int n^{4/3}$, this is $\tfrac12\,2^{4/3}=2^{1/3}$ times the unpolarized energy. So

$$\frac{E_x^{\rm LDA}({\rm unpolarized})}{E_x^{\rm LDA}({\rm polarized})}=2^{-1/3}=0.794 .$$

In terms of holes, half the depth at fixed charge means a length larger by $2^{1/3}$, and the Coulomb energy is inversely proportional to length.

Suppose a functional were exact for the polarized atom, with energy $-5/16$, and obeyed this ratio. Its two unpolarized atoms would have energy $-0.794\times5/8$. Exact exchange gives $-\tfrac12\times5/8$ in the limit, and the full result is $-5/8$. The recovered share of $E_c$ would be $(0.794-0.5)/0.5=0.59$.

For the isolated atom, LDA gives $-0.2127$ hartree unpolarized and $-0.2680$ polarized. The latter is already weaker than $-5/16=-0.3125$, so the LDA share is smaller:

$$\frac{2(-0.2127)+0.3125}{-0.3125}=0.36 .$$

The gradient functional PBE gives $-0.2540$ and $-0.3059$ hartree, and a share of 0.63. Its ratio, 0.83, exceeds $2^{-1/3}$ for an identifiable reason. The reduced gradient, proportional to $|\nabla n|/n^{4/3}$, is larger by $2^{1/3}$ for density $n$ than for $2n$, and PBE's exchange enhancement grows with it. The unpolarized atom is therefore enhanced more.

### The numbers along the bond

The molecule was solved by full configuration interaction in the aug-cc-pVTZ basis. This is complete within that basis, but not the basis-set limit. For example, Gaussian functions cannot form the nuclear cusp: at $R=10$ bohr the density at a nucleus is 0.287 bohr$^{-3}$, compared with $1/\pi=0.318$ for the true atom. LDA and PBE were evaluated on the configuration-interaction density, not on densities of their own. The last digits below are not converged with respect to the basis. In aug-cc-pVQZ the hole charges move by up to 0.001 (the far charge at 3 bohr becomes $-0.248$). The tabulated energies move by up to 0.0007 hartree at 1.4 bohr ($E_c=-0.0406$, $E_x=-0.6613$), by up to 0.0004 at 3 bohr, and by at most 0.0002 at 5 and 10 bohr. No sign or trend changes.

The mean hole charges are:

| $R$ (bohr) | near | far | LDA exchange, far |
|---|---|---|---|
| 1.4 | −0.575 | −0.425 | −0.328 |
| 3 | −0.753 | −0.247 | −0.262 |
| 5 | −0.962 | −0.038 | −0.168 |
| 10 | −0.9997 | −0.0003 | −0.082 |

Exact exchange would have $-0.5$ in both the near and the far column. At 1.4 bohr correlation moves only 0.075 of an electron between the sides; at 10 bohr it moves 0.4997. At all four distances these averaged charges were checked against $-(1-V)$ and $-V$, with $V$ obtained from the electron-counting probabilities of the same wavefunction.

At $R=10$ bohr, place the reference electron at nucleus A. In bohr$^{-3}$, the holes add as follows:

$$\text{at A: }-0.1435-0.1435=-0.2870,\qquad \text{at B: }-0.1435+0.1435=0.0000 .$$

The first term is exchange and the second correlation. This is the cancellation found in the Heitler-London limit. Moving the reference to $z=-1$ bohr changes the near-side charge to $-0.982$, as the weight formula predicts.

The energies, in hartree, show the consequence:

| $R$ (bohr) | $E_x$ | $E_c$ | PBE exchange $-E_x$ |
|---|---|---|---|
| 1.4 | −0.6608 | −0.0399 | +0.0107 |
| 3 | −0.4769 | −0.0766 | −0.0289 |
| 5 | −0.4096 | −0.1842 | −0.0933 |
| 10 | −0.3623 | −0.2619 | −0.1454 |

At 1.4 bohr PBE exchange lies above exact exchange, so the difference has the wrong sign to stand for correlation. For LDA it is still positive at 3 bohr, $+0.0423$ hartree. This happens although the LDA hole has less far-side charge than the exact exchange hole. The half-space charge says nothing about how the hole is distributed within each side, and the energy depends on that too.

At 10 bohr the limiting formulas give $E_x=-0.3125-0.0500=-0.3625$ and $W_c=-0.2625$ hartree, against computed values of $-0.3623$ and $-0.2623$. The kinetic part $T_c$ is 0.0004 hartree. It was 0.022 hartree at 5 bohr, where the full-interaction hole energy alone would overstate the correlation energy.

The amount imitated by PBE exchange at 10 bohr is

$$-0.5077-(-0.3623)=-0.1454\ \text{hartree}=-3.96\ \text{eV},$$

out of $E_c=-0.2619$ hartree $=-7.13$ eV, a share of 0.56. It is below the limiting 0.63 because exact exchange still contains $-1/(2R)=-0.05$ hartree from its remote half-hole. This removes 0.05 hartree from the size of both the gain and $E_c$. With the limiting gain $2(0.2540)-0.3125=0.1955$ hartree, the share becomes $(0.1955-0.05)/(0.3125-0.05)=0.554$, close to the computed 0.555. For LDA the share is 0.24 at 10 bohr.

### What follows for combining functionals

Semilocal correlation is also additive over distant atoms and does not supply the missing transfer. PBE correlation at 10 bohr is $-0.0298$ hartree, far from $-0.2619$. Added to exact exchange, it leaves an error of

$$-0.0298+0.2619=+0.2321\ \text{hartree},$$

relative to the configuration-interaction value of $E_x+E_c$. Replacing exact exchange by PBE exchange adds $-0.1454$ and reduces the error to $+0.0867$ hartree. Near equilibrium the order is reversed: at 1.4 bohr the errors in this basis are $-0.0037$ hartree with exact exchange and $+0.0069$ hartree with PBE exchange (in aug-cc-pVQZ, $-0.0029$ and $+0.0078$). The better exchange energy is thus not always the better partner for semilocal correlation; in the stretched bond it removes a useful error. This holds for the spin-restricted treatment used here, with equal spin densities everywhere. If spin symmetry is allowed to break, with one spin on each atom, the determinant's exchange hole is already local. The errors for $R\to\infty$ then shrink to $-0.012$ hartree with exact exchange and $+0.001$ hartree with PBE exchange, at the price of a spin density that the singlet does not have.

### When a local hole is the wrong hole

Stretched H$_2^+$ shows that locality itself is no guarantee. In its symmetric ground state the single electron has density $n=(a^2+b^2)/2$. There is no second electron, so $P_2=0$ and $n_{xc}=-n(\mathbf r')$. The true hole is delocalized, half on each atom, and there is no correlation to localize it.

For $R\to\infty$ the exact energy is $E_{xc}=-J=-\tfrac12\times\tfrac14\times2\times\tfrac58=-0.156$ hartree. Polarized LDA exchange sees half the atomic density at each of two sites and gives $2\times2^{-4/3}\times(-0.2680)=-0.213$ hartree. It is too low by about 0.056 hartree.

In both molecules, when the bond is long, the LDA exchange hole lies on average mostly on the reference electron's side. In H$_2$ the second electron's avoidance of the first makes that localization real, and the error of the exchange model stands in for correlation. In H$_2^+$ nothing does, and the same error remains an error. The computed hole charges, energies and functional errors for H$_2$ are listed in the numerical output.

## Calculated quantities

```
H2, full CI, basis aug-cc-pvtz ; R in bohr, energies in hartree
Mean hole charges (units of e count), reference on side A
R | total near | total far | corr. near | LDA-x far
 1.4 | -0.5748 | -0.4252 | -0.0748 | -0.3283
 3.0 | -0.7531 | -0.2469 | -0.2531 | -0.2622
 5.0 | -0.9618 | -0.0382 | -0.4618 | -0.1683
10.0 | -0.9997 | -0.0003 | -0.4997 | -0.0822
Variance V of electron number on side A (dimensionless)
  R=1.4: 0.42521, R=3.0: 0.24695, R=5.0: 0.03823, R=10.0: 0.00026
Holes, reference at nucleus A (bohr^-3): n, n_x, n_c, n_xc
  R=1.4, at A: 0.4093, -0.2046, -0.1318, -0.3364
  R=1.4, at B: 0.4093, -0.2046, 0.0524, -0.1523
  R=10.0, at A: 0.2870, -0.1435, -0.1435, -0.2870
  R=10.0, at B: 0.2870, -0.1435, 0.1435, 0.0000
R=10: z_ref (bohr) | near charge, CI | Heitler-London
  -5.0 | -0.9999 | -1.0000
  -3.0 | -0.9999 | -1.0000
  -2.0 | -0.9995 | -0.9997
  -1.0 | -0.9821 | -0.9820
R | E total | exact Ex | Wxc | Wc | Tc | Ec
 1.4 | -1.1726 | -0.6608 | -0.7333 | -0.0725 | 0.0327 | -0.0399
 3.0 | -1.0563 | -0.4769 | -0.5953 | -0.1184 | 0.0418 | -0.0766
 5.0 | -1.0033 | -0.4096 | -0.6160 | -0.2064 | 0.0222 | -0.1842
10.0 | -0.9997 | -0.3623 | -0.6246 | -0.2623 | 0.0004 | -0.2619
R | LDA x | PBE x | LDA x - Ex | PBE x - Ex | PBE c
 1.4 | -0.5693 | -0.6501 | 0.0915 | 0.0107 | -0.0436
 3.0 | -0.4347 | -0.5058 | 0.0423 | -0.0289 | -0.0366
 5.0 | -0.4225 | -0.5029 | -0.0128 | -0.0933 | -0.0303
10.0 | -0.4252 | -0.5077 | -0.0629 | -0.1454 | -0.0298
R | error of Ex + PBE c | error of PBE x + PBE c (hartree)
 1.4 | -0.0037 | 0.0069
 3.0 | 0.0400 | 0.0111
 5.0 | 0.1539 | 0.0606
10.0 | 0.2321 | 0.0867
R=10: (LDA x - Ex)/Ec = 0.240
R=10: (PBE x - Ex)/Ec = 0.555
R=10: Ec = -7.13 eV
R=10: PBE x - Ex = -3.96 eV
H atom exchange (hartree): unpolarized | polarized
  LDA: -0.2127 | -0.2680
  PBE: -0.2540 | -0.3059
R to infinity: LDA share of Ec = 0.362
R to infinity: PBE share of Ec = 0.626
LDA unpolarized/polarized = 0.7937
```
